# In-plane thermal conductivity of a metal transducer from its sheet resistance: verification in Python

```python
# Result under test: a continuous metal film has the in-plane conductivity
#     kappa = L0 * T / (R_s * d),   L0 = (pi^2/3) * (k_B/e)^2,
# if its electrons are degenerate, scatter elastically and carry the heat.
# R_s: sheet resistance, d: thickness, T: temperature, L0: Lorenz number.
# Independent road: Fermi functions at the two ends of a strip drive a flow
# at each energy; charge and heat flows are integrated numerically.
# Energies are in eV, so an energy difference is also a voltage in volts.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq
from scipy.special import expit

kB_eV = const.k / const.e
lorenz = np.pi**2 / 3 * kB_eV**2


def transport_from_flows(power, mu, T):
    """Return sigma and kappa for sigma(E) = E**power (arbitrary scale)."""
    kT = kB_eV * T
    energy = np.linspace(max(0.0, mu - 45 * kT), max(0.0, mu) + 45 * kT, 20001)
    channel = energy**power

    def occupation(level, temperature):
        return expit(-(energy - level) / (kB_eV * temperature))

    def flow(bias, delta_T, weight):
        difference = (occupation(mu + bias / 2, T + delta_T / 2)
                      - occupation(mu - bias / 2, T - delta_T / 2))
        return trapezoid(channel * weight * difference, energy)

    small_bias = 1e-3 * kT
    sigma = flow(small_bias, 0.0, 1.0) / small_bias
    delta_T = 1e-3 * T
    open_bias = brentq(lambda b: flow(b, delta_T, 1.0), -0.4 * kT, 0.4 * kT,
                       xtol=1e-16, rtol=1e-14)
    kappa = flow(open_bias, delta_T, energy - mu) / delta_T
    return sigma, kappa


# Film data
T = 300.0                # K
thickness = 80e-9        # m
sheet_resistance = 0.5   # ohm per square
resistivity = sheet_resistance * thickness
kappa_film = lorenz * T / resistivity
sheet_conductance = lorenz * T / sheet_resistance

# Rough copper data
lattice_constant = 0.36e-9   # m, four atoms per cubic cell
rho_bulk = 1.7e-8            # ohm m
kappa_bulk = 400.0           # W/(m K)
kappa_lattice = 10.0         # W/(m K)
density = 4 / lattice_constant**3
k_fermi = (3 * np.pi**2 * density)**(1 / 3)
fermi_eV = (const.hbar * k_fermi)**2 / (2 * const.m_e) / const.e
mean_free_path = const.hbar * k_fermi / (density * const.e**2 * resistivity)

# The dimensionless integral behind the Lorenz number
integral, _ = quad(lambda x: x**2 * expit(x) * expit(-x), -60, 60,
                   points=[0.0], epsabs=1e-11)
assert abs(integral - np.pi**2 / 3) < 1e-8

# Degenerate metal: the ratio must not depend on the energy law of sigma(E);
# the tolerance covers terms of order (k_B T / E_F)^2
ratios = {}
for power in (0.5, 1.5, 3.0):
    sigma, kappa = transport_from_flows(power, fermi_eV, T)
    ratios[power] = kappa / (sigma * T) / lorenz
    assert abs(ratios[power] - 1) < 2e-4

# Film conductivity from the integrated flows, scaled to the measured R_s
sigma, kappa = transport_from_flows(1.5, fermi_eV, T)
kappa_from_flows = kappa / sigma / resistivity
assert abs(kappa_from_flows / kappa_film - 1) < 2e-4
assert abs(kappa_film - 183) < 0.5

# Nondegenerate gas: the Sommerfeld value must fail, 5/2 must appear
sigma, kappa = transport_from_flows(1.5, -10 * kB_eV * T, T)
dilute_number = kappa / (sigma * T) / kB_eV**2
assert abs(dilute_number - 2.5) < 2e-3

# Measurement uncertainty: propagation rule against random sampling
u_thickness, u_sheet_rel = 3e-9, 0.02
u_rel = np.hypot(u_thickness / thickness, u_sheet_rel)
rng = np.random.default_rng(7)
sample_d = rng.normal(thickness, u_thickness, 200000)
sample_R = rng.normal(sheet_resistance, u_sheet_rel * sheet_resistance, 200000)
sampled_u = np.std(lorenz * T / (sample_R * sample_d)) / kappa_film
# The rule is first order; curvature of 1/d changes it by under one per cent
assert abs(sampled_u / u_rel - 1) < 0.02

# Neglected effects, rough sizes only: the copper data are rough, and the
# bulk resistivity is taken as proportional to T
kappa_e_bulk = kappa_bulk - kappa_lattice
bulk_ratio = kappa_e_bulk * rho_bulk / T / lorenz
rho_extra = resistivity - rho_bulk
kappa_inelastic = 1 / (1 / kappa_e_bulk + rho_extra / (lorenz * T))
kappa_with_lattice = kappa_inelastic + kappa_lattice
T_hot = T + 10
rho_hot = rho_extra + rho_bulk * T_hot / T
kappa_hot = lorenz * T_hot / rho_hot


def percent(value):
    return 100 * (value / kappa_film - 1)


print(f"Temperature: {T:.0f} K")
print(f"Film thickness: {thickness*1e9:.0f} nm")
print(f"Sheet resistance: {sheet_resistance:.2f} ohm per square")
print(f"k_B/e: {kB_eV*1e6:.3f} uV/K")
print(f"Integral of x^2(-df/dx): {integral:.6f}")
print(f"Sommerfeld Lorenz number: {lorenz*1e8:.4f}e-8 W ohm/K^2")
print(f"Film resistivity: {resistivity*1e8:.2f} microohm cm")
print(f"Film electrical conductivity: {1/resistivity:.3e} S/m")
print(f"Sheet thermal conductance: {sheet_conductance*1e6:.2f} uW/K")
print(f"In-plane kappa, formula: {kappa_film:.2f} W/(m K)")
print(f"In-plane kappa, integrated flows: {kappa_from_flows:.2f} W/(m K)")
for power, ratio in ratios.items():
    print(f"L/L0 - 1 for sigma(E)~E^{power}: {(ratio-1)*1e6:.0f} ppm")
print(f"Nondegenerate L/(k_B/e)^2: {dilute_number:.3f}")
print(f"Rough Cu lattice constant: {lattice_constant*1e9:.2f} nm")
print(f"Cu conduction-electron density: {density:.2e} m^-3")
print(f"Free-electron Fermi energy: {fermi_eV:.2f} eV")
print(f"k_B T: {kB_eV*T*1e3:.2f} meV")
print(f"k_B T / Fermi energy: {kB_eV*T/fermi_eV:.5f}")
print(f"Electron mean free path in film: {mean_free_path*1e9:.1f} nm")
print(f"Mean free path / thickness: {mean_free_path/thickness:.2f}")
print(f"Rough bulk Cu resistivity: {rho_bulk*1e8:.1f} microohm cm")
print(f"Rough bulk Cu kappa: {kappa_bulk:.0f} W/(m K)")
print(f"Bulk kappa / film estimate: {kappa_bulk/kappa_film:.1f}")
print(f"Rough lattice part of kappa: {kappa_lattice:.0f} W/(m K)")
print(f"Rough bulk electronic L/L0: {bulk_ratio:.2f}")
print(f"Extra film resistivity: {rho_extra*1e8:.1f} microohm cm")
print(f"Electronic kappa, inelastic: {kappa_inelastic:.0f} W/(m K)")
print(f"Change by inelastic scattering: {percent(kappa_inelastic):+.1f} %")
print(f"Lattice part / estimate: {100*kappa_lattice/kappa_film:.1f} %")
print(f"Kappa with both effects: {kappa_with_lattice:.0f} W/(m K)")
print(f"Net change by both effects: {percent(kappa_with_lattice):+.1f} %")
print(f"Temperature of heated film: {T_hot:.0f} K")
print(f"Resistivity of heated film: {rho_hot*1e8:.3f} microohm cm")
print(f"Kappa of heated film: {kappa_hot:.1f} W/(m K)")
print(f"Change by heating: {percent(kappa_hot):+.1f} %")
print(f"Thickness uncertainty: {u_thickness*1e9:.0f} nm")
print(f"Sheet-resistance uncertainty: {100*u_sheet_rel:.0f} %")
print(f"Kappa uncertainty, rule: {100*u_rel:.2f} %")
print(f"Kappa uncertainty, sampling: {100*sampled_u:.2f} %")
print(f"Kappa uncertainty, absolute: {u_rel*kappa_film:.1f} W/(m K)")
print("OK")
```

Output:

```
Temperature: 300 K
Film thickness: 80 nm
Sheet resistance: 0.50 ohm per square
k_B/e: 86.173 uV/K
Integral of x^2(-df/dx): 3.289868
Sommerfeld Lorenz number: 2.4430e-8 W ohm/K^2
Film resistivity: 4.00 microohm cm
Film electrical conductivity: 2.500e+07 S/m
Sheet thermal conductance: 14.66 uW/K
In-plane kappa, formula: 183.23 W/(m K)
In-plane kappa, integrated flows: 183.22 W/(m K)
L/L0 - 1 for sigma(E)~E^0.5: -28 ppm
L/L0 - 1 for sigma(E)~E^1.5: -46 ppm
L/L0 - 1 for sigma(E)~E^3.0: 26 ppm
Nondegenerate L/(k_B/e)^2: 2.500
Rough Cu lattice constant: 0.36 nm
Cu conduction-electron density: 8.57e+28 m^-3
Free-electron Fermi energy: 7.09 eV
k_B T: 25.85 meV
k_B T / Fermi energy: 0.00365
Electron mean free path in film: 16.3 nm
Mean free path / thickness: 0.20
Rough bulk Cu resistivity: 1.7 microohm cm
Rough bulk Cu kappa: 400 W/(m K)
Bulk kappa / film estimate: 2.2
Rough lattice part of kappa: 10 W/(m K)
Rough bulk electronic L/L0: 0.90
Extra film resistivity: 2.3 microohm cm
Electronic kappa, inelastic: 175 W/(m K)
Change by inelastic scattering: -4.3 %
Lattice part / estimate: 5.5 %
Kappa with both effects: 185 W/(m K)
Net change by both effects: +1.2 %
Temperature of heated film: 310 K
Resistivity of heated film: 4.057 microohm cm
Kappa of heated film: 186.7 W/(m K)
Change by heating: +1.9 %
Thickness uncertainty: 3 nm
Sheet-resistance uncertainty: 2 %
Kappa uncertainty, rule: 4.25 %
Kappa uncertainty, sampling: 4.27 %
Kappa uncertainty, absolute: 7.8 W/(m K)
OK
```
